# Successive Breakdown Times of Independent Poisson Spots with a Weibull First Failure: a numerical check

```python
"""
Result under test: if breakdown spots are independent and their number by time t
is Poisson with mean L = (t/eta)**beta, the k-th breakdown time has the
distribution F_k = P(k, L), the regularized lower incomplete gamma function.
Its Weibull-plot slope is k*beta at low percentiles and falls towards beta.
Symbols: eta = 63.2 % time of the first failure, beta = its Weibull slope,
L = mean number of spots, k = number of the breakdown, p = failed fraction.
In the tests time is measured in units of eta.
"""
import math
import numpy as np
import mpmath as mp
from scipy import constants
from scipy.integrate import quad, solve_ivp
from scipy.optimize import brentq
from scipy.special import gammainc, gammaincc, gammaincinv, betainc

beta = 1.5
eta_h = 10.0
ks = (1, 2, 3)
p_low = 1e-3


def cumulative_hazard(k, L):
    F = gammainc(k, L)
    if F < 0.5:
        return -math.log1p(-F)
    return -math.log(gammaincc(k, L))


def local_slope(k, L):
    density = L**(k - 1) * math.exp(-L) / math.factorial(k - 1)
    return beta * L * density / (gammaincc(k, L) * cumulative_hazard(k, L))


def time_at(k, p, b=beta):
    return gammaincinv(k, p)**(1 / b)


# --- Simulation: unequal independent cells, ordered failure times ---
rng = np.random.default_rng(12)
n_combs, n_cells = 20000, 400
share = np.exp(0.5 * rng.standard_normal(n_cells))
share /= share.sum()
cell_times = (rng.exponential(size=(n_combs, n_cells)) / share)**(1 / beta)
first_three = np.partition(cell_times, (0, 1, 2), axis=1)[:, :3]
ks_distance = []
for k in ks:
    ordered = np.sort(first_three[:, k - 1])
    model = gammainc(k, ordered**beta)
    rank = np.arange(n_combs)
    gap = max(np.max(np.abs(model - rank / n_combs)),
              np.max(np.abs(model - (rank + 1) / n_combs)))
    ks_distance.append(gap)
    # sampling noise of 20000 combs, plus a small finite-cell error
    assert gap < 0.014
del cell_times

# --- Counting equations integrated in time ---


def count_rates(t, prob):
    rate = beta * max(t, 0.0)**(beta - 1)
    arriving = np.concatenate(([0.0], prob[:-1]))
    return rate * (arriving - prob)


for t_end in (0.4, 1.0, 2.0):
    sol = solve_ivp(count_rates, (0, t_end), [1.0, 0.0, 0.0],
                    rtol=1e-9, atol=1e-12)
    for k in ks:
        F_count = 1 - sol.y[:k, -1].sum()
        assert abs(F_count - gammainc(k, t_end**beta)) < 1e-6

# --- Weibull-plot slope by differentiating the Poisson sum ---
mp.mp.dps = 50


def weibit_from_sum(k, log_t):
    L = mp.exp(mp.mpf(beta) * log_t)
    total = mp.fsum(L**j / mp.factorial(j) for j in range(k))
    return mp.log(L - mp.log(total))


def slope_from_sum(k, L):
    log_t = mp.log(mp.mpf(L)) / mp.mpf(beta)
    return mp.diff(lambda x: weibit_from_sum(k, x), log_t)


for k in (1, 2, 3, 4):
    low = slope_from_sum(k, '1e-5')
    high = slope_from_sum(k, '1e5')
    assert abs(low / (k * beta) - 1) < 1e-4
    assert abs(high / beta - 1) < 1e-3
    first_correction = float((k - low / beta) / mp.mpf('1e-5'))
    expected = k / (k + 1) if k > 1 else 0.0
    assert abs(first_correction - expected) < 1e-3
    for L in (0.05, 0.7, 4.0):
        assert abs(float(slope_from_sum(k, L)) - local_slope(k, L)) < 1e-7
    if k > 1:
        curve = [local_slope(k, L) for L in np.geomspace(1e-3, 300, 80)]
        assert np.all(np.diff(curve) < 0)
        assert beta < curve[-1] and curve[0] < k * beta

# --- Low-percentile expansion of the percentile ---
for k in (2, 3, 4):
    x = (math.factorial(k) * 1e-9)**(1 / k)
    coefficient = (gammaincinv(k, 1e-9) / x - 1) / x
    assert abs(coefficient - 1 / (k + 1)) < 0.01

# --- Mean time from the integral of the survival probability ---
mean_time = {}
for k in ks:
    mean_time[k] = math.gamma(k + 1 / beta) / math.gamma(k)
    area = quad(lambda t: gammaincc(k, t**beta), 0, 20, limit=200)[0]
    assert abs(area - mean_time[k]) < 1e-6

# --- Larger area: add the counts of separate blocks ---
n_blocks = 10
L_block = gammaincinv(3, p_low)
block = np.array([math.exp(-L_block) * L_block**j / math.factorial(j)
                  for j in range(3)])
counts = np.array([1.0])
for _ in range(n_blocks):
    counts = np.convolve(counts, block)[:3]
F_total = 1 - counts.sum()
F_area = gammainc(3, n_blocks * L_block)
F_any_block = 1 - (1 - p_low)**n_blocks
assert abs(F_total - F_area) < 1e-10
assert F_area > 5 * F_any_block
for k in ks:
    growth = gammainc(k, n_blocks * 1e-6) / gammainc(k, 1e-6)
    assert abs(growth / n_blocks**k - 1) < 1e-4

# --- Example: ballasted copper comb in low-k dielectric, rough inputs ---
voltage = 20.0              # V
spacing_nm = 50.0
field = voltage / spacing_nm * 10      # MV/cm
temperature = 398.0         # K
gamma_field = 4.0           # cm/MV, field acceleration of lifetime
activation = 0.5            # eV
n_segments = 1000
ballast = 1e7               # ohm per segment
bus = 1e3                   # ohm, shared supply
thermal = 1e4               # K/W, applied to all segments as an upper size
spacing_sd_nm = 1.0         # comb-to-comb standard deviation
leak_density = 1e-5         # A/cm2
facing_area = 1e-6          # cm2 per segment

# Comb-to-comb spacing spread: common random factor on L, with the field
# linearized in the spacing (exact V/s lowers t3 at 0.1 % by about 2 % more)
sigma = beta * gamma_field * field * spacing_sd_nm / spacing_nm
nodes, weights = np.polynomial.hermite_e.hermegauss(60)
weights = weights / weights.sum()
factors = np.exp(sigma * nodes)


def spread_cdf(k, t):
    return float(np.sum(weights * gammainc(k, factors * t**beta)))


for k in ks:
    tiny = 1e-6
    t = tiny**(1 / beta)
    enhancement = spread_cdf(k, t) * math.factorial(k) / tiny**k
    assert abs(enhancement / math.exp(k**2 * sigma**2 / 2) - 1) < 1e-3
    tail_slope = math.log(spread_cdf(k, 1.01 * t) / spread_cdf(k, t))
    assert abs(tail_slope / math.log(1.01) - k * beta) < 1e-3

t_spread = {k: brentq(lambda t: spread_cdf(k, t) - p_low, 1e-4, 5)
            for k in ks}


def spread_weibit(k, t):
    return math.log(-math.log1p(-spread_cdf(k, t)))


spread_slope = (spread_weibit(3, 1.001 * t_spread[3])
                - spread_weibit(3, 0.999 * t_spread[3]))
spread_slope /= math.log(1.001 / 0.999)

# Finite number of equal segments, each able to fail only once


def finite_cdf(k, t):
    p_segment = -math.expm1(-t**beta / n_segments)
    return betainc(k, n_segments - k + 1, p_segment)


t_finite = brentq(lambda t: finite_cdf(3, t) - p_low, 1e-3, 5)

# Ageing speed changed by the factor a after the first breakdown


def second_cdf(t, a):
    def integrand(L1):
        t1 = L1**(1 / beta)
        extra = (t1 + a * (t - t1))**beta - L1
        return -math.exp(-L1) * math.expm1(-extra)
    return quad(integrand, 0, t**beta, epsabs=0, epsrel=1e-9, limit=200)[0]


assert abs(second_cdf(0.8, 1.0) - gammainc(2, 0.8**beta)) < 1e-8
for a in (0.5, 2.0):
    ratio = second_cdf(1.01e-3, a) / second_cdf(1e-3, a)
    assert abs(math.log(ratio) / math.log(1.01) - 2 * beta) < 1e-3
    change = second_cdf(1e-3, a) / gammainc(2, 1e-3**beta)
    assert (change - 1) * (a - 1) > 0.1

step_current = voltage / ballast
sag = step_current * bus
a_sag = math.exp(-gamma_field * field * sag / voltage)
warming = thermal * voltage**2 / ballast
k_eV = constants.k / constants.e
a_heat = math.exp(activation * warming / (k_eV * temperature**2))


def second_time(a):
    return brentq(lambda t: second_cdf(t, a) - p_low, 1e-3, 2)


t2 = time_at(2, p_low)
shift_sag = second_time(a_sag) / t2 - 1
shift_heat = second_time(a_heat) / t2 - 1
leak_segment = leak_density * facing_area
ballast_drop = leak_segment * ballast

# --- Printed numbers ---
print(f"Weibull slope beta = {beta:.2f}; eta = {eta_h:.1f} h")
print(f"Stress: {voltage:.0f} V, {spacing_nm:.0f} nm, "
      f"{field:.1f} MV/cm, {temperature:.0f} K")
print(f"Segments: {n_segments}; ballast {ballast/1e6:.0f} Mohm; "
      f"shared supply {bus/1e3:.0f} kohm")
for k in ks:
    print(f"k={k}: simulation, largest CDF gap = {ks_distance[k-1]:.4f}")
for k in ks:
    L = gammaincinv(k, p_low)
    x = (math.factorial(k) * p_low)**(1 / k)
    print(f"k={k}, p=0.1 %: L = {L:.5f}; leading x = {x:.5f}; "
          f"x(1+x/(k+1)) = {x*(1+x/(k+1)):.5f}")
    print(f"k={k}: time at 0.1 % = {eta_h*time_at(k, p_low):.3f} h; "
          f"leading estimate = {eta_h*x**(1/beta):.3f} h")
    print(f"k={k}: slope limit = {k*beta:.2f}; "
          f"slope at 0.1 % = {local_slope(k, L):.3f}; "
          f"at 50 % = {local_slope(k, gammaincinv(k, 0.5)):.3f}")
    L1, L2 = gammaincinv(k, 0.01), gammaincinv(k, 0.5)
    rise = math.log(cumulative_hazard(k, L2) / cumulative_hazard(k, L1))
    print(f"k={k}: two-point slope, 1 % to 50 % = "
          f"{beta*rise/math.log(L2/L1):.3f}")
    print(f"k={k}: median = {eta_h*time_at(k, 0.5):.2f} h; "
          f"mean = {eta_h*mean_time[k]:.2f} h")
for b in (1.2, 1.5, 1.8):
    gain = time_at(3, p_low, b) / time_at(1, p_low, b)
    print(f"Ratio t3/t1 at 0.1 % for beta {b:.1f} = {gain:.1f}")
print(f"Ratio t2/t1 at 0.1 % for beta {beta:.1f} = "
      f"{t2/time_at(1, p_low):.1f}")
print(f"{n_blocks}x area, third spot anywhere: F = {100*F_area:.2f} %")
print(f"{n_blocks} blocks, any block with 3 spots: "
      f"F = {100*F_any_block:.3f} %")
print(f"Rough inputs: field acceleration {gamma_field:.1f} cm/MV; "
      f"activation {activation:.1f} eV")
print(f"Rough inputs: thermal resistance {thermal:.0e} K/W; "
      f"leakage {leak_density:.0e} A/cm2")
print(f"Facing area per segment = {facing_area:.0e} cm2")
print(f"Spacing spread = {spacing_sd_nm:.1f} nm; sigma of ln L = {sigma:.3f}")
for k in ks:
    print(f"k={k}: 0.1 % time with spacing spread = "
          f"{eta_h*t_spread[k]:.3f} h "
          f"({100*(t_spread[k]/time_at(k, p_low)-1):+.1f} %)")
print(f"k=3: slope at 0.1 % with spacing spread = {spread_slope:.3f}")
print(f"Finite number of equal segments: shift of t3 at 0.1 % = "
      f"{100*(t_finite/time_at(3, p_low)-1):+.3f} %")
print(f"Current step per failed segment = {step_current*1e6:.1f} uA; "
      f"comb leakage = {leak_segment*n_segments*1e9:.1f} nA")
print(f"Supply sag = {sag*1e3:.1f} mV; ageing factor = {a_sag:.5f}; "
      f"shift of t2 = {100*shift_sag:+.3f} %")
print(f"Warming = {warming:.2f} K; ageing factor = {a_heat:.5f}; "
      f"shift of t2 = {100*shift_heat:+.3f} %")
print(f"Ballast drop before failure = {ballast_drop*1e3:.2f} mV")
print("every check passed")
```

Running it gives:

```
Weibull slope beta = 1.50; eta = 10.0 h
Stress: 20 V, 50 nm, 4.0 MV/cm, 398 K
Segments: 1000; ballast 10 Mohm; shared supply 1 kohm
k=1: simulation, largest CDF gap = 0.0074
k=2: simulation, largest CDF gap = 0.0115
k=3: simulation, largest CDF gap = 0.0084
k=1, p=0.1 %: L = 0.00100; leading x = 0.00100; x(1+x/(k+1)) = 0.00100
k=1: time at 0.1 % = 0.100 h; leading estimate = 0.100 h
k=1: slope limit = 1.50; slope at 0.1 % = 1.500; at 50 % = 1.500
k=1: two-point slope, 1 % to 50 % = 1.500
k=1: median = 7.83 h; mean = 9.03 h
k=2, p=0.1 %: L = 0.04540; leading x = 0.04472; x(1+x/(k+1)) = 0.04539
k=2: time at 0.1 % = 1.273 h; leading estimate = 1.260 h
k=2: slope limit = 3.00; slope at 0.1 % = 2.956; at 50 % = 2.276
k=2: two-point slope, 1 % to 50 % = 2.619
k=2: median = 14.12 h; mean = 15.05 h
k=3, p=0.1 %: L = 0.19053; leading x = 0.18171; x(1+x/(k+1)) = 0.18997
k=3: time at 0.1 % = 3.311 h; leading estimate = 3.208 h
k=3: slope limit = 4.50; slope at 0.1 % = 4.290; at 50 % = 2.854
k=3: two-point slope, 1 % to 50 % = 3.502
k=3: median = 19.27 h; mean = 20.06 h
Ratio t3/t1 at 0.1 % for beta 1.2 = 79.4
Ratio t3/t1 at 0.1 % for beta 1.5 = 33.1
Ratio t3/t1 at 0.1 % for beta 1.8 = 18.5
Ratio t2/t1 at 0.1 % for beta 1.5 = 12.7
10x area, third spot anywhere: F = 29.77 %
10 blocks, any block with 3 spots: F = 0.996 %
Rough inputs: field acceleration 4.0 cm/MV; activation 0.5 eV
Rough inputs: thermal resistance 1e+04 K/W; leakage 1e-05 A/cm2
Facing area per segment = 1e-06 cm2
Spacing spread = 1.0 nm; sigma of ln L = 0.480
k=1: 0.1 % time with spacing spread = 0.093 h (-7.4 %)
k=2: 0.1 % time with spacing spread = 1.096 h (-13.9 %)
k=3: 0.1 % time with spacing spread = 2.678 h (-19.1 %)
k=3: slope at 0.1 % with spacing spread = 4.178
Finite number of equal segments: shift of t3 at 0.1 % = +0.067 %
Current step per failed segment = 2.0 uA; comb leakage = 10.0 nA
Supply sag = 2.0 mV; ageing factor = 0.99840; shift of t2 = +0.064 %
Warming = 0.40 K; ageing factor = 1.01476; shift of t2 = -0.585 %
Ballast drop before failure = 0.10 mV
every check passed
```
